# Diethorn's Gas-Gain Formula for a Cylindrical Proportional Counter: a program that tests the result

```python
"""Gas gain M of a cylindrical proportional counter (Diethorn's formula).

Result under test:
    ln M = (V/L) (ln 2/dV) ln[V/(rho a E0 L)],   L = ln(b/a)
for an ionization coefficient alpha = (ln 2/dV) E where E > rho E0, else zero.
V: wire voltage; a, b: wire and cathode radii; rho: gas density relative to
the reference density; dV: voltage per doubling; E0: threshold field at rho = 1.
Internal units: volt and centimetre. A = V/L is the product (field x radius).
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Rough typical gas constants of an argon-methane counter, and round geometry
dV, E0 = 24.0, 48.0e3
a, b, V = 12.5e-4, 1.0, 1300.0
T_ref, T_rise = 293.0, 10.0
k = np.log(2) / dV
L = np.log(b / a)
A = V / L


def field(r, V=V, a=a, b=b):
    return V / (r * np.log(b / a))


def diethorn(V=V, a=a, b=b, rho=1.0):
    ratio = V / np.log(b / a)
    return k * ratio * np.log(ratio / (rho * a * E0))


def integrated(V=V, a=a, b=b, rho=1.0, excess=False):
    """ln M by quadrature of alpha, with the zone edge found as a root."""
    edge = brentq(lambda r: field(r, V, a, b) - rho * E0, a, b, xtol=1e-15)
    offset = rho * E0 if excess else 0.0
    return quad(lambda r: k * (field(r, V, a, b) - offset), a, edge,
                epsabs=1e-12, epsrel=1e-12)[0]


# Potential from finite differences, with an optional thin shell of ions
nodes = np.geomspace(a, b, 4001)
middles = 0.5 * (nodes[1:] + nodes[:-1])


def solve_potential(shell_node=None, shell_strength=0.0):
    c = middles / np.diff(nodes)
    n = len(nodes) - 2
    bands = np.zeros((3, n))
    bands[0, 1:] = c[1:-1]
    bands[1] = -(c[:-1] + c[1:])
    bands[2, :-1] = c[1:-1]
    rhs = np.zeros(n)
    rhs[0] = -c[0] * V
    if shell_node is not None:
        rhs[shell_node - 1] -= shell_strength
    return np.concatenate(([V], solve_banded((1, 1), bands, rhs), [0.0]))


phi = solve_potential()
E_numeric = -np.diff(phi) / np.diff(nodes)
assert np.max(np.abs(E_numeric / field(middles) - 1)) < 1e-5

# Main result, at several voltages and densities
for volts in (700.0, 1000.0, 1300.0, 1600.0):
    for rho in (0.8, 1.0, 1.2):
        assert abs(integrated(volts, rho=rho) - diethorn(volts, rho=rho)) < 1e-8
lnM = diethorn()
M = np.exp(lnM)
r_c = A / E0
Phi = A * np.log(r_c / a)
V_threshold = a * E0 * L
assert abs(brentq(lambda v: field(a, v) - E0, 1, 5000) - V_threshold) < 1e-6
assert abs(np.interp(a, nodes, phi) - np.interp(r_c, nodes, phi) - Phi) < 1e-2

# The different law that follows from alpha = k (E - E0)
x = r_c / a
lnM_excess = k * A * (np.log(x) - 1 + 1 / x)
assert abs(integrated(excess=True) - lnM_excess) < 1e-8

# Stochastic avalanches: each electron ionizes with probability alpha |dr|
rng = np.random.default_rng(7)
n_runs, n_steps = 4000, 3000
path = np.linspace(r_c, a, n_steps + 1)
step = (r_c - a) / n_steps
mark = np.argmin(np.abs(A * np.log(r_c / path) - 4 * dV))
electrons = np.ones(n_runs, dtype=np.int64)
for i in range(n_steps):
    if i == mark:
        mean_four = electrons.mean()
    chance = k * field(0.5 * (path[i] + path[i + 1])) * step
    electrons += rng.binomial(electrons, chance)
M_mc = electrons.mean()
spread_mc = electrons.std() / M_mc
spread = np.sqrt(1 - 1 / M)
# Tolerances: about five standard errors plus the finite-step bias
assert abs(mean_four / 16 - 1) < 0.08
assert abs(M_mc / M - 1) < 0.09
assert abs(spread_mc / spread - 1) < 0.12

# Sensitivities against central differences of the quadrature
h = 1e-4
up, down = np.exp(h), np.exp(-h)
sens_V = lnM + k * A
sens_rho = -k * A
sens_a = (lnM + k * A) / L - k * A
assert abs((integrated(V * up) - integrated(V * down)) / (2*h) - sens_V) < 1e-4
assert abs((integrated(rho=up) - integrated(rho=down)) / (2*h) - sens_rho) < 1e-4
assert abs((integrated(a=a*up) - integrated(a=a*down)) / (2*h) - sens_a) < 1e-4
assert abs(integrated(a=a/2, b=b/2, rho=2.0) - integrated()) < 1e-8

# Smooth coefficient alpha = C rho exp(-D rho/E), matched at its flat point
D = np.e * E0
C = np.e * k * D


def smooth_alpha(E, rho=1.0):
    return C * rho * np.exp(-D * rho / E)


def smooth_gain(V=V):
    f = lambda r: smooth_alpha(field(r, V))
    return quad(f, a, 40*a, epsabs=1e-11, epsrel=1e-11)[0] + quad(f, 40*a, b)[0]


best = minimize_scalar(lambda s: -smooth_alpha(np.exp(s)) / np.exp(s),
                       bounds=(np.log(D) - 2, np.log(D) + 2), method="bounded",
                       options={"xatol": 1e-9})
assert abs(np.exp(best.x) / D - 1) < 1e-4 and abs(-best.fun / k - 1) < 1e-7
V_flat = D * a * L
tangent_E0 = D * np.exp(-smooth_gain(V_flat) / (V_flat / L) / (-best.fun))
assert abs(tangent_E0 / E0 - 1) < 1e-5
y_up = smooth_gain(V * up) / (A * up)
y_down = smooth_gain(V * down) / (A * down)
slope = (y_up - y_down) / (2 * h)
assert abs(slope / (smooth_alpha(field(a)) / field(a)) - 1) < 1e-4
t = sp.symbols("t")
expansion = sp.series(sp.exp(1 - sp.exp(-t)), t, 0, 4).removeO()
assert sp.simplify(expansion - (1 + t - t**3 / 6)) == 0
t_op = np.log(field(a) / D)
cubic_error = -k * A * t_op**3 / 6
smooth_error = smooth_gain() - lnM
assert abs(smooth_error / cubic_error - 1) < 0.10  # next order is about t/4

# Constants read back from two smooth gains by the straight-line plot
V1, V2 = 1200.0, 1400.0
y1, y2 = (smooth_gain(v) * L / v for v in (V1, V2))
k_read = (y2 - y1) / np.log(V2 / V1)
dV_read = np.log(2) / k_read
E0_read = field(a, V1) * np.exp(-y1 / k_read)
assert abs(dV_read / dV - 1) < 0.05 and abs(E0_read / E0 - 1) < 0.05

# Lag: alpha follows the field met a voltage 'lag' earlier on the path
lag = 16.0
lnM_lag = k * np.exp(-lag / A) * (Phi - lag)
fine = np.linspace(a, r_c, 40001)
fine_mid = 0.5 * (fine[1:] + fine[:-1])
phi_here = np.interp(fine_mid, nodes, phi)
earlier = np.interp(phi_here - lag, phi[::-1], nodes[::-1])
E_earlier = field(earlier)
lag_sum = np.sum(np.where(E_earlier > E0, k * E_earlier, 0.0)) * (fine[1] - fine[0])
assert abs(lag_sum - lnM_lag) < 3e-3  # grid error at the sharp threshold

# Space charge of earlier avalanches, as a line charge near the wire
primaries, spread_length_m = 200, 1.0e-3
ion_line = primaries * M * q_e / spread_length_m
s = ion_line / (2 * np.pi * epsilon_0)
j = int(np.argmin(np.abs(nodes - 2 * a)))
phi_ions = solve_potential(j, s)
drop = (phi_ions[1] - phi_ions[0] - phi[1] + phi[0]) / (nodes[1] - nodes[0])
drop *= middles[0]
drop_formula = s * np.log(b / nodes[j]) / L
assert abs(drop / drop_formula - 1) < 1e-3
space_shift = integrated(V * (1 - s / A)) - lnM

# Photon feedback: explicit sum over successive avalanche generations
gamma = 1.0e-5
M_feedback = M / (1 - gamma * M)
assert abs(sum(M * (gamma * M)**g for g in range(40)) / M_feedback - 1) < 1e-12

rho_warm = T_ref / (T_ref + T_rise)
M_warm = np.exp(integrated(rho=rho_warm))

print(f"Voltage per doubling dV (rough input): {dV:.1f} V")
print(f"Threshold field E0 (rough input): {E0/1e3:.1f} kV/cm")
print(f"Wire radius a: {a*1e4:.1f} um")
print(f"Cathode radius b: {b*10:.1f} mm")
print(f"Operating voltage V: {V:.0f} V")
print(f"L = ln(b/a): {L:.4f}")
print(f"A = V/L: {A:.2f} V")
print(f"k = ln2/dV: {k:.5f} 1/V")
print(f"Threshold voltage: {V_threshold:.1f} V")
print(f"Upper voltage limit, r_c = b: {b*E0*L/1e3:.0f} kV")
print(f"Field at wire: {field(a)/1e3:.1f} kV/cm")
print(f"Avalanche radius r_c: {r_c*1e4:.2f} um")
print(f"r_c/a: {x:.4f}")
print(f"Voltage across avalanche zone Phi: {Phi:.1f} V")
print(f"Number of doublings: {Phi/dV:.3f}")
print(f"ln M: {lnM:.4f}")
print(f"Gain M: {M:.1f}")
print(f"ln M from quadrature: {integrated():.4f}")
print(f"ln M if alpha = k(E - E0): {lnM_excess:.4f}")
print(f"Simulated mean gain, {n_runs} avalanches: {M_mc:.0f}")
print(f"Simulated mean after 4 dV: {mean_four:.2f}")
print(f"Relative spread, simulated: {spread_mc:.3f}")
print(f"Relative spread, formula: {spread:.4f}")
print(f"dlnM/dlnV: {sens_V:.3f}")
print(f"dlnM/dln(rho): {sens_rho:.3f}")
print(f"dlnM/dln(a): {sens_a:.3f}")
print(f"Smooth coefficient C: {C:.0f} 1/cm")
print(f"Smooth coefficient D: {D/1e3:.1f} kV/cm")
print(f"Voltage at which wire field equals D: {V_flat:.0f} V")
for volts in (800.0, 1000.0, 1200.0, 1300.0, 1400.0, 1600.0):
    print(f"V = {volts:.0f} V: M Diethorn {np.exp(diethorn(volts)):.4g},"
          f" smooth {np.exp(smooth_gain(volts)):.4g}")
print(f"Smooth minus Diethorn ln M at V: {smooth_error:.5f}")
print(f"Cubic estimate of that difference: {cubic_error:.5f}")
print(f"dV read back from {V1:.0f} and {V2:.0f} V: {dV_read:.2f} V")
print(f"E0 read back: {E0_read/1e3:.2f} kV/cm")
print(f"Ionization length at wire: {1e4/(k*field(a)):.2f} um")
print(f"Ionization length / wire radius: {1/(k*A):.3f}")
print(f"Lag voltage (rough input): {lag:.0f} V")
print(f"ln M with lag: {lnM_lag:.3f}")
print(f"Gain with lag: {np.exp(lnM_lag):.0f}")
print(f"Primary electrons: {primaries}")
print(f"Length of wire covered: {spread_length_m*1e3:.1f} mm")
print(f"Total avalanche electrons: {primaries*M:.3g}")
print(f"Ion / wire line charge: {100*s/A:.3f} %")
print(f"Space-charge shift of ln M, bound: {space_shift:.4f}")
print(f"Photon feedback gamma (chosen): {gamma:.0e}")
print(f"Gain rise by feedback: {100*(M_feedback/M-1):.2f} %")
print(f"Reference temperature: {T_ref:.0f} K")
print(f"Temperature rise at fixed pressure: {T_rise:.0f} K")
print(f"Gain after that rise: {M_warm:.0f}")
print(f"Gain ratio after that rise: {M_warm/M:.3f}")
print(f"Volume fraction inside r_c: {(r_c**2-a**2)/(b**2-a**2):.2e}")
print("finished without a failed check")
```

It prints:

```
Voltage per doubling dV (rough input): 24.0 V
Threshold field E0 (rough input): 48.0 kV/cm
Wire radius a: 12.5 um
Cathode radius b: 10.0 mm
Operating voltage V: 1300 V
L = ln(b/a): 6.6846
A = V/L: 194.48 V
k = ln2/dV: 0.02888 1/V
Threshold voltage: 401.1 V
Upper voltage limit, r_c = b: 321 kV
Field at wire: 155.6 kV/cm
Avalanche radius r_c: 40.52 um
r_c/a: 3.2413
Voltage across avalanche zone Phi: 228.7 V
Number of doublings: 9.529
ln M: 6.6051
Gain M: 738.8
ln M from quadrature: 6.6051
ln M if alpha = k(E - E0): 2.7212
Simulated mean gain, 4000 avalanches: 738
Simulated mean after 4 dV: 16.03
Relative spread, simulated: 0.994
Relative spread, formula: 0.9993
dlnM/dlnV: 12.222
dlnM/dln(rho): -5.617
dlnM/dln(a): -3.788
Smooth coefficient C: 10243 1/cm
Smooth coefficient D: 130.5 kV/cm
Voltage at which wire field equals D: 1090 V
V = 800 V: M Diethorn 10.88, smooth 11.08
V = 1000 V: M Diethorn 51.79, smooth 51.82
V = 1200 V: M Diethorn 293.5, smooth 293.3
V = 1300 V: M Diethorn 738.8, smooth 735.2
V = 1400 V: M Diethorn 1923, smooth 1894
V = 1600 V: M Diethorn 1.425e+04, smooth 1.345e+04
Smooth minus Diethorn ln M at V: -0.00486
Cubic estimate of that difference: -0.00510
dV read back from 1200 and 1400 V: 24.36 V
E0 read back: 47.22 kV/cm
Ionization length at wire: 2.23 um
Ionization length / wire radius: 0.178
Lag voltage (rough input): 16 V
ln M with lag: 5.658
Gain with lag: 287
Primary electrons: 200
Length of wire covered: 1.0 mm
Total avalanche electrons: 1.48e+05
Ion / wire line charge: 0.219 %
Space-charge shift of ln M, bound: -0.0267
Photon feedback gamma (chosen): 1e-05
Gain rise by feedback: 0.74 %
Reference temperature: 293 K
Temperature rise at fixed pressure: 10 K
Gain after that rise: 892
Gain ratio after that rise: 1.207
Volume fraction inside r_c: 1.49e-05
finished without a failed check
```
